# Barrier of a double well from two images and their forces: a program that tests the result

```python
"""Barrier of a double well from two images on a switching path.

Result under test: for V(x) = (x^2-1)^2, true barrier 1, images at x = -0.5
and 0.5 give 0.5625 as highest energy (error 43.75 %), while the cubic that
matches both energies and both forces peaks at 0.9375 (error 6.25 %).

Symbols: x reduced path coordinate; F = -dV/dx force along the path;
L image spacing; h half spacing; s = s0*x path length in nm;
Eb barrier per cell in eV; Ps polarization; v cell volume;
u = hbar*omega/(kB*T) for the barrier (u_top) and the well (u_well).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicHermiteSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def well(x):
    return (x**2 - 1)**2


def slope(f, x, step=1e-4):
    return (f(x + step) - f(x - step)) / (2 * step)


def hermite(f, a, b):
    return CubicHermiteSpline([a, b], [f(a), f(b)], [slope(f, a), slope(f, b)])


def highest(f, a, b):
    """Largest value of f on [a, b] and its position."""
    r = minimize_scalar(lambda x: -float(f(x)), bounds=(a, b),
                        method="bounded", options={"xatol": 1e-9})
    return max((float(f(x)), float(x)) for x in (a, b, r.x))


# ---- reduced problem ----
a, b = -0.5, 0.5
true_top, true_pos = highest(well, a, b)
cubic = hermite(well, a, b)
cubic_top, cubic_pos = highest(cubic, a, b)
F1, F2 = -slope(well, a), -slope(well, b)
midpoint = (well(a) + well(b)) / 2 + (b - a) * (F2 - F1) / 8
sample_top = max(well(a), well(b))
err_sample = 100 * (true_top - sample_top) / true_top
err_cubic = 100 * (true_top - cubic_top) / true_top
assert abs(true_top - 1) < 1e-9 and abs(true_pos) < 1e-4
assert abs(cubic_top - midpoint) < 1e-8 and abs(cubic_pos) < 1e-4
assert abs(cubic_top - 15 / 16) < 1e-6
assert abs(err_sample - 43.75) < 1e-6 and abs(err_cubic - 6.25) < 1e-4

# midpoint formula on a function without symmetry
def skew(x):
    return np.exp(0.7 * x) + np.sin(2 * x)

skew_mid = (skew(0.1) + skew(0.9)) / 2 + 0.8 * (
    slope(skew, 0.1) - slope(skew, 0.9)) / 8
assert abs(hermite(skew, 0.1, 0.9)(0.5) - skew_mid) < 1e-10

# remainder and explicit form of the cubic over the whole interval
grid = np.linspace(a, b, 201)
assert np.max(abs(well(grid) - cubic(grid) - (grid**2 - 0.25)**2)) < 1e-6
assert np.max(abs(cubic(grid) - (0.9375 - 1.5 * grid**2))) < 1e-6

# spacing law
spacing_rows = []
for h in (0.5, 0.25):
    e_s = 1 - max(well(-h), well(h))
    e_c = 1 - highest(hermite(well, -h, h), -h, h)[0]
    assert abs(e_s - (2 * h**2 - h**4)) < 1e-12
    assert abs(e_c - h**4) < 1e-6
    spacing_rows.append((h, 100 * e_s, 100 * e_c))

# images shifted off centre, spacing kept at 1
for d in np.linspace(-0.45, 0.45, 37):
    lo, hi = -0.5 + d, 0.5 + d
    e = 1 - highest(hermite(well, lo, hi), lo, hi)[0]
    assert -1e-6 < e < (lo * hi)**2 + 1e-6 < 0.0625 + 2e-6
shift = 0.2
lo, hi = a + shift, b + shift
shift_sample = 100 * (1 - max(well(lo), well(hi)))
shift_cubic = 100 * (1 - highest(hermite(well, lo, hi), lo, hi)[0])

# cubic through four energies, no forces
nodes = np.array([-1, -0.5, 0.5, 1])
energy_only = np.poly1d(np.polyfit(nodes, well(nodes), 3))
energy_only_top = highest(energy_only, a, b)[0]
assert abs(energy_only_top - 0.75) < 1e-9

# ---- hafnia-like cell, rough typical inputs ----
Eb, s0, T = 0.4, 0.10, 300.0             # eV, nm, K
Ps_uC, v_nm3 = 50.0, 0.134               # uC/cm2, nm^3
field, breakdown = 1.0, 4.0              # MV/cm
force_error, grain, mass_u = 0.2, 10.0, 15.999   # eV/nm, nm, u
q, hbar = const.e, const.hbar
kT = const.k * T / q                     # eV


def cell(s):
    return Eb * well(s / s0)


sa, sb = a * s0, b * s0
cell_F1, cell_F2 = -slope(cell, sa, 1e-5), -slope(cell, sb, 1e-5)
cell_sample = cell(sa)
cell_cubic = CubicHermiteSpline([sa, sb], [cell(sa), cell(sb)],
                                [-cell_F1, -cell_F2])
cell_top = highest(cell_cubic, sa, sb)[0]
assert abs(cell_top - Eb * midpoint) < 1e-6
miss_sample, miss_cubic = Eb - cell_sample, Eb - cell_top
rate_sample, rate_cubic = np.exp(miss_sample / kT), np.exp(miss_cubic / kT)

# force convergence error that steepens both slopes
noisy = CubicHermiteSpline([sa, sb], [cell(sa), cell(sb)],
                           [-cell_F1 + force_error, -cell_F2 - force_error])
force_shift = highest(noisy, sa, sb)[0] - cell_top
assert abs(force_shift - (sb - sa) * force_error / 4) < 1e-7

# applied field
dipole = Ps_uC * 1e-2 * v_nm3 * 1e-27    # C m
tilt = dipole * field * 1e8 / (Eb * q)


def tilted(x):
    return well(x) - tilt * x


floor = -highest(lambda x: -tilted(x), -1.4, -0.6)[0]
field_true = Eb * (highest(tilted, a, b)[0] - floor)
field_cubic = Eb * (highest(hermite(tilted, a, b), a, b)[0] - floor)
field_err = 100 * (field_true - field_cubic) / field_true
assert 0 < field_true - field_cubic < 0.0625 * Eb + 1e-6

# field for uniform reversal
steepest = highest(lambda x: slope(well, x), -1, 0)[0]
uniform_field = 8 / (3 * np.sqrt(3)) * Eb * q / dipole / 1e8
assert abs(steepest * Eb * q / dipole / 1e8 - uniform_field) < 1e-5
cells = grain**3 / v_nm3

# quantum motion of the oxygens
mass, length = mass_u * const.atomic_mass, s0 * 1e-9
curv_top = -(cell(1e-4) - 2 * cell(0) + cell(-1e-4)) / 1e-8    # eV/nm^2
curv_well = (cell(s0 + 1e-4) - 2 * cell(s0) + cell(s0 - 1e-4)) / 1e-8
assert abs(curv_top * s0**2 / Eb - 4) < 1e-3
assert abs(curv_well * s0**2 / Eb - 8) < 1e-3
w_top = np.sqrt(4 * Eb * q / mass) / length
w_well = np.sqrt(8 * Eb * q / mass) / length
u_top, u_well = hbar * w_top / (kT * q), hbar * w_well / (kT * q)
tunnel = (u_top / 2) / np.sin(u_top / 2)
thermal = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u_top)),
               -Eb / kT, 40, points=[0], limit=200)[0]
assert abs(thermal - tunnel) < 1e-5
well_factor = np.sinh(u_well / 2) / (u_well / 2)
levels = np.exp(-u_well * (np.arange(400) + 0.5)).sum()
assert abs((1 / u_well) / levels - well_factor) < 1e-9
zero_point = hbar * w_well / 2 / q
x = np.linspace(-1.8, 1.8, 2401)
kin = hbar**2 / (2 * mass * (length * (x[1] - x[0]))**2) / q
ground = eigh_tridiagonal(2 * kin + Eb * well(x), -kin * np.ones(len(x) - 1),
                          select="i", select_range=(0, 0))[0][0]
# the harmonic value leaves out the anharmonic shift, below 2 % here
assert abs(ground / zero_point - 1) < 0.02

print("REDUCED WELL (dimensionless)")
print(f"true barrier: {true_top:.4f}")
print(f"energy at x=-0.5 and 0.5: {well(a):.4f}, {well(b):.4f}")
print(f"force at x=-0.5 and 0.5: {F1:.4f}, {F2:.4f}")
print(f"top of force-based cubic: {cubic_top:.4f}")
print(f"error, highest image: {err_sample:.2f} %")
print(f"error, force-based cubic: {err_cubic:.2f} %")
print(f"cubic through four energies, top: {energy_only_top:.4f}")
print(f"its error: {100 * (1 - energy_only_top):.2f} %")
for h, e_s, e_c in spacing_rows:
    print(f"images at +-{h}: image error {e_s:.2f} %, cubic {e_c:.2f} %")
print(f"images at {lo:.1f}, {hi:.1f}: image error {shift_sample:.2f} %,"
      f" cubic {shift_cubic:.2f} %")
print("HAFNIA-LIKE CELL, rough inputs")
print(f"barrier {Eb} eV, half path {s0} nm, temperature {T:.0f} K")
print(f"polarization {Ps_uC:.0f} uC/cm2, cell volume {v_nm3} nm^3")
print(f"image spacing: {sb - sa:.2f} nm")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"image energy: {cell_sample:.4f} eV")
print(f"image forces: {cell_F1:.3f}, {cell_F2:.3f} eV/nm")
print(f"barrier from force-based cubic: {cell_top:.4f} eV")
print(f"barrier missed by highest image: {miss_sample:.4f} eV")
print(f"barrier missed by cubic: {miss_cubic:.4f} eV")
print(f"rate too high by factor, highest image: {rate_sample:.0f}")
print(f"rate too high by factor, cubic: {rate_cubic:.2f}")
print("NEGLECTED EFFECTS")
print(f"force error {force_error} eV/nm shifts barrier: {force_shift:.4f} eV")
print(f"applied field: {field:.1f} MV/cm, reduced tilt {tilt:.4f}")
print(f"forward barrier in field, true: {field_true:.4f} eV")
print(f"forward barrier in field, cubic: {field_cubic:.4f} eV")
print(f"error of cubic in field: {field_err:.2f} %")
print(f"oxygen mass used: {mass_u} u")
print(f"u at barrier: {u_top:.3f}, u in well: {u_well:.3f}")
print(f"tunnelling factor on rate: {tunnel:.3f}")
print(f"well quantum factor on rate: {well_factor:.3f}")
print(f"product of both factors: {tunnel * well_factor:.3f}")
print(f"zero-point energy, harmonic: {1e3 * zero_point:.2f} meV")
print(f"zero-point energy, diagonalized: {1e3 * ground:.2f} meV")
print(f"field for uniform reversal: {uniform_field:.1f} MV/cm")
print(f"rough breakdown field (input): {breakdown:.0f} MV/cm")
print(f"ratio of the two fields: {uniform_field / breakdown:.1f}")
print(f"cells in a cubic grain of edge {grain:.0f} nm: {cells:.0f}")
print(f"barrier of that grain if rigid: {cells * Eb:.0f} eV")
print("PASS")
```

Running it gives:

```
REDUCED WELL (dimensionless)
true barrier: 1.0000
energy at x=-0.5 and 0.5: 0.5625, 0.5625
force at x=-0.5 and 0.5: -1.5000, 1.5000
top of force-based cubic: 0.9375
error, highest image: 43.75 %
error, force-based cubic: 6.25 %
cubic through four energies, top: 0.7500
its error: 25.00 %
images at +-0.5: image error 43.75 %, cubic 6.25 %
images at +-0.25: image error 12.11 %, cubic 0.39 %
images at -0.3, 0.7: image error 17.19 %, cubic 4.01 %
HAFNIA-LIKE CELL, rough inputs
barrier 0.4 eV, half path 0.1 nm, temperature 300 K
polarization 50 uC/cm2, cell volume 0.134 nm^3
image spacing: 0.10 nm
thermal energy kT: 0.02585 eV
image energy: 0.2250 eV
image forces: -6.000, 6.000 eV/nm
barrier from force-based cubic: 0.3750 eV
barrier missed by highest image: 0.1750 eV
barrier missed by cubic: 0.0250 eV
rate too high by factor, highest image: 871
rate too high by factor, cubic: 2.63
NEGLECTED EFFECTS
force error 0.2 eV/nm shifts barrier: 0.0050 eV
applied field: 1.0 MV/cm, reduced tilt 0.1045
forward barrier in field, true: 0.3590 eV
forward barrier in field, cubic: 0.3342 eV
error of cubic in field: 6.91 %
oxygen mass used: 15.999 u
u at barrier: 0.791, u in well: 1.118
tunnelling factor on rate: 1.027
well quantum factor on rate: 1.053
product of both factors: 1.081
zero-point energy, harmonic: 14.46 meV
zero-point energy, diagonalized: 14.39 meV
field for uniform reversal: 14.7 MV/cm
rough breakdown field (input): 4 MV/cm
ratio of the two fields: 3.7
cells in a cubic grain of edge 10 nm: 7463
barrier of that grain if rigid: 2985 eV
PASS
```
